# Mean 1s binding energy of phosphorus in silicon and its excess: test program

```python
"""Result under test: the state-weighted mean 1s binding energy of Si:P,
M = (A1 + 3*T2 + 2*E)/6, equals the diagonal element d of the six-valley
binding matrix; its excess is X = M - E_EM.
A1, T2, E: binding energies in meV, positive below the conduction band.
g, f: couplings of opposite and perpendicular valleys, in meV.
E_EM: single-valley effective-mass binding energy, in meV.
Level energies are rounded spectroscopic inputs, not computed results.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize

levels = np.array([45.6, 33.9, 32.6])
names = ["A1", "T2", "E"]
weights = np.array([1, 3, 2])
E_EM = 31.3

mean = float(weights @ levels / weights.sum())
excess = mean - E_EM
level_excess = levels - E_EM
parts = weights * level_excess / 6
g = mean - levels[1]
f = (levels[0] - levels[2]) / 6

# Valley directions and the 24 operations of the tetrahedral group.
valleys = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                    [0, -1, 0], [0, 0, 1], [0, 0, -1]])
overlap = valleys @ valleys.T
operations = []
for order in permutations(range(3)):
    for signs in product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            rotation = np.diag(signs) @ np.eye(3, dtype=int)[list(order)]
            images = valleys @ rotation.T
            operations.append((images @ valleys.T == 1).astype(float))
assert len(operations) == 24

# Symmetry-average an arbitrary matrix and test the level formulas.
rng = np.random.default_rng(7)
raw = rng.normal(size=(6, 6))
raw = raw + raw.T
averaged = sum(P @ raw @ P.T for P in operations) / 24
d_r, g_r, f_r = averaged[0, 0], averaged[0, 1], averaged[0, 2]
assert np.allclose(averaged[overlap == 1], d_r)
assert np.allclose(averaged[overlap == -1], g_r)
assert np.allclose(averaged[overlap == 0], f_r)
formula = [d_r + g_r + 4*f_r] + [d_r - g_r]*3 + [d_r + g_r - 2*f_r]*2
assert np.allclose(np.linalg.eigvalsh(averaged), np.sort(formula))
assert np.isclose(np.trace(raw) / 6, d_r)

# Rebuild the donor matrix and recover levels with their degeneracies.
matrix = np.where(overlap == 1, mean, np.where(overlap == -1, g, f))
eigenvalues = np.linalg.eigvalsh(matrix)
assert np.allclose(eigenvalues, np.sort(np.repeat(levels, weights)))
assert np.isclose(parts.sum(), excess)

# A contact shift gives equal matrix elements between all valleys.
contact = np.linalg.eigvalsh(E_EM*np.eye(6) + excess*np.ones((6, 6)))
assert np.allclose(contact[:5], E_EM)
assert levels[1] - contact[0] > 1 and levels[2] - contact[0] > 1

# Anisotropic variational donor: masses in electron masses, atomic units.
m_t, m_l = 0.19, 0.92
eps_low, eps_high = 11.4, 11.7
hartree_meV = const.value("Hartree energy in eV") * 1000


def variational_binding(eps):
    def energy(log_radii):
        a, b = np.exp(log_radii)
        kinetic = (2/(a*a*m_t) + 1/(b*b*m_l)) / 6
        inverse_r = quad(lambda u: 1/np.sqrt(a*a*(1-u*u)+b*b*u*u), 0, 1)[0]
        return (kinetic - inverse_r/eps) * hartree_meV
    answer = minimize(energy, np.log([45.0, 27.0]), method="Nelder-Mead",
                      options={"xatol": 1e-7, "fatol": 1e-8})
    assert answer.success
    return -answer.fun


var_low = variational_binding(eps_low)
var_high = variational_binding(eps_high)
# A two-parameter trial state and rounded masses justify a 1 meV margin.
assert abs(var_low - E_EM) < 1.0
assert np.isclose(var_high/var_low, (eps_low/eps_high)**2, rtol=1e-6)
reference_high = E_EM * (eps_low/eps_high)**2

# Isotropic envelope with a Gaussian well: lengths in effective Bohr radii,
# energies in units of E_EM.
bohr_nm = const.e / (8*np.pi*const.epsilon_0*eps_low*E_EM*1e-3) * 1e9


def ground_energy(depth, width, step):
    r = step * np.arange(1, int(round(15/step)))
    diagonal = 2/step**2 - 2/r - depth*np.exp(-(r/width)**2)
    off = -np.ones(len(r)-1) / step**2
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def well_weight(width):
    return quad(lambda r: 4*r*r*np.exp(-2*r-(r/width)**2),
                0, 12*width, epsabs=1e-13)[0]


def first_order_shift(full_shift, width, step=0.005):
    base = ground_energy(0.0, width, step)
    target = full_shift / E_EM
    depth = brentq(lambda v: ground_energy(v, width, step) - base + target,
                   0, 2.7/width**2, xtol=1e-6)
    return depth * well_weight(width) * E_EM


ranges_nm = [0.2, 0.4]
first_orders = []
for range_nm in ranges_nm:
    width = range_nm / bohr_nm
    assert abs(ground_energy(0, width, 0.005) + 1) < 1e-4
    slope = (ground_energy(-0.1, width, 0.005)
             - ground_energy(0.1, width, 0.005)) / 0.2
    assert np.isclose(slope, well_weight(width), rtol=2e-3)
    shifts = np.array([first_order_shift(x, width) for x in level_excess])
    assert np.all(shifts < level_excess)
    first_orders.append(shifts)
fine = first_order_shift(level_excess[0], ranges_nm[0]/bohr_nm, 0.0025)
assert np.isclose(fine, first_orders[0][0], rtol=5e-3)

# Thermal means within the neutral donor's 1s manifold.
k_meV = const.k / const.e * 1000


def thermal_mean(temperature):
    population = weights * np.exp((levels-levels[0])/(k_meV*temperature))
    return float(population @ levels / population.sum())


assert abs(thermal_mean(1e7) - mean) < 1e-3
assert thermal_mean(300) > mean

rounding = 0.05
mean_errors = [abs(weights @ (levels + rounding*np.array(s))/6 - mean)
               for s in product([-1, 1], repeat=3)]
excess_error = max(mean_errors) + rounding

for name, weight, level, shift, part in zip(
        names, weights, levels, level_excess, parts):
    print(f"{name}: weight {weight}, input binding {level:.1f} meV")
    print(f"{name}: excess {shift:.1f} meV, share of X {part:.3f} meV")
print(f"Effective-mass reference: {E_EM:.1f} meV")
print(f"Weighted sum of levels: {weights @ levels:.1f} meV")
print(f"Weighted mean M: {mean:.3f} meV = {mean/1000:.5f} eV")
print(f"Excess X: {excess:.3f} meV = {excess/1000:.5f} eV")
print(f"Excess relative to reference: {100*excess/E_EM:.1f} %")
print(f"Largest rounding error of M: {max(mean_errors):.2f} meV")
print(f"Largest rounding error of X: {excess_error:.2f} meV")
print(f"Unweighted three-level mean (wrong): {levels.mean():.2f} meV")
print(f"Its apparent excess (wrong): {levels.mean()-E_EM:.2f} meV")
print(f"Opposite-valley coupling g: {g:.3f} meV")
print(f"Perpendicular-valley coupling f: {f:.3f} meV")
print("Rebuilt matrix eigenvalues (meV):", np.round(eigenvalues, 3))
print(f"Contact model A1 for same X: {contact[-1]:.1f} meV")
print(f"Contact model T2 and E: {contact[0]:.1f} meV")
print(f"Rough masses: transverse {m_t:.2f}, longitudinal {m_l:.2f} m_e")
print(f"Variational binding, eps {eps_low}: {var_low:.2f} meV")
print(f"Variational binding, eps {eps_high}: {var_high:.2f} meV")
print(f"Reference rescaled to eps {eps_high}: {reference_high:.2f} meV")
print(f"Excess over rescaled reference: {mean-reference_high:.2f} meV")
print(f"Isotropic effective Bohr radius: {bohr_nm:.2f} nm")
for range_nm, shifts in zip(ranges_nm, first_orders):
    average = weights @ shifts / 6
    print(f"Well range {range_nm:.1f} nm, first-order A1/T2/E shifts: "
          + "/".join(f"{x:.2f}" for x in shifts) + " meV")
    print(f"  weighted first-order part {average:.2f} meV, "
          f"contraction part {excess-average:.2f} meV")
for temperature in [4, 77, 300]:
    print(f"T {temperature} K: kT {k_meV*temperature:.2f} meV, "
          f"thermal 1s mean {thermal_mean(temperature):.2f} meV")
print("verified")
```

Output:

```
A1: weight 1, input binding 45.6 meV
A1: excess 14.3 meV, share of X 2.383 meV
T2: weight 3, input binding 33.9 meV
T2: excess 2.6 meV, share of X 1.300 meV
E: weight 2, input binding 32.6 meV
E: excess 1.3 meV, share of X 0.433 meV
Effective-mass reference: 31.3 meV
Weighted sum of levels: 212.5 meV
Weighted mean M: 35.417 meV = 0.03542 eV
Excess X: 4.117 meV = 0.00412 eV
Excess relative to reference: 13.2 %
Largest rounding error of M: 0.05 meV
Largest rounding error of X: 0.10 meV
Unweighted three-level mean (wrong): 37.37 meV
Its apparent excess (wrong): 6.07 meV
Opposite-valley coupling g: 1.517 meV
Perpendicular-valley coupling f: 2.167 meV
Rebuilt matrix eigenvalues (meV): [32.6 32.6 33.9 33.9 33.9 45.6]
Contact model A1 for same X: 56.0 meV
Contact model T2 and E: 31.3 meV
Rough masses: transverse 0.19, longitudinal 0.92 m_e
Variational binding, eps 11.4: 31.19 meV
Variational binding, eps 11.7: 29.61 meV
Reference rescaled to eps 11.7: 29.72 meV
Excess over rescaled reference: 5.70 meV
Isotropic effective Bohr radius: 2.02 nm
Well range 0.2 nm, first-order A1/T2/E shifts: 5.54/2.00/1.13 meV
  weighted first-order part 2.30 meV, contraction part 1.82 meV
Well range 0.4 nm, first-order A1/T2/E shifts: 7.37/2.19/1.19 meV
  weighted first-order part 2.72 meV, contraction part 1.40 meV
T 4 K: kT 0.34 meV, thermal 1s mean 45.60 meV
T 77 K: kT 6.64 meV, thermal 1s mean 40.21 meV
T 300 K: kT 25.85 meV, thermal 1s mean 36.36 meV
verified
```
